# Which plane holds a 90 degree wall between orthorhombic ferroelectric domains?: a program that tests the result

```python
# Result under test: orthorhombic ferroelectric domains A (P along [110]) and
# B (P along [1 -1 0]) have exactly one wall plane that is both stress-free in
# the domains and free of bound charge: (100), not a plane of the 110 type.
# Symbols (pseudocubic axes, SI units inside the program):
#   P0 polarization magnitude; delta: angle [100]^[010] is 90 deg - delta
#   n wall normal from A to B; bound charge = (P_A - P_B).n
#   W elastic energy density of a laminate with equal fractions of A and B
#   strains in Voigt order 11,22,33,23,13,12 with engineering shears
import numpy as np
from scipy.constants import epsilon_0, elementary_charge
from scipy.linalg import sqrtm

# Rough round parameters; all but eps_r are in the regime of orthorhombic
# potassium niobate near 300 K. The field of a slightly tilted wall lies near
# [100], where that crystal has a permittivity of about 100 (free) or 30
# (clamped), so its fields and field energy are at least about five times
# those printed here
P0 = 0.40
edge_a, edge_c = 0.404e-9, 0.397e-9
delta = np.radians(0.25)
C11, C12, C44 = 220e9, 90e9, 75e9
eps_r = 500.0
gap_eV = 3.0
thickness = 100e-9
core_width = 1e-9
tilt = np.radians(1.0)

edge_0 = (edge_a**2 * edge_c) ** (1 / 3)      # cubic cell of equal volume
e11, e33 = edge_a / edge_0 - 1, edge_c / edge_0 - 1
Q12 = e33 / P0**2
Q11 = 2 * e11 / P0**2 - Q12
Q44 = 2 * delta / P0**2
C = np.diag([C11] * 3 + [C44] * 3)
C[:3, :3] += C12 * (1 - np.eye(3))


def strain(P):
    """Spontaneous strain tensor from electrostriction."""
    e = 0.5 * Q44 * np.outer(P, P)
    for i in range(3):
        e[i, i] = Q11 * P[i]**2 + Q12 * (P @ P - P[i]**2)
    return e


def voigt(e):
    return np.array([e[0, 0], e[1, 1], e[2, 2],
                     2 * e[1, 2], 2 * e[0, 2], 2 * e[0, 1]])


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def jump_map(n):
    """Matrix taking a vector a to the Voigt form of sym(a x n)."""
    x, y, z = n
    return np.array([[x, 0, 0], [0, y, 0], [0, 0, z],
                     [0, z, y], [z, 0, x], [y, x, 0]], float)


def compatible_planes(de):
    """Normals n with de = sym(a x n), from the spectrum of de."""
    w, v = np.linalg.eigh(de)
    scale = max(abs(w))
    assert abs(w[1]) < 1e-10 * scale and abs(w[0] + w[2]) < 1e-10 * scale
    planes = []
    for s in (1, -1):
        n = unit(v[:, 0] + s * v[:, 2])
        k = np.flatnonzero(abs(n) > 1e-6)[0]
        n = n * np.sign(n[k])
        S = jump_map(n)
        a = np.linalg.lstsq(S, voigt(de), rcond=None)[0]
        assert np.allclose(S @ a, voigt(de), atol=1e-10 * scale)
        planes.append(n)
    return planes


def label(n):
    m = np.rint(n / max(abs(n))).astype(int)
    return "(" + " ".join(str(i) for i in m) + ")"


PA, PB = P0 * unit([1, 1, 0]), P0 * unit([1, -1, 0])
eA, eB = strain(PA), strain(PB)
dV = voigt(eA - eB)


def charge(n):
    return (PA - PB) @ n


def W_formula(n):
    S = jump_map(n)
    t = S.T @ C @ dV
    return (dV @ C @ dV - t @ np.linalg.solve(S.T @ C @ S, t)) / 8


def W_direct(n, CA=C, CB=C):
    """Minimize over mean strain and jump vector; return W and stress in A."""
    S = jump_map(n)
    LA, LB = np.linalg.cholesky(CA).T, np.linalg.cholesky(CB).T
    MA, MB = np.hstack([np.eye(6), S / 2]), np.hstack([np.eye(6), -S / 2])
    M = np.vstack([LA @ MA, LB @ MB])
    rhs = np.concatenate([LA @ voigt(eA), LB @ voigt(eB)])
    x = np.linalg.lstsq(M, rhs, rcond=None)[0]
    r = M @ x - rhs
    return 0.25 * r @ r, CA @ (MA @ x - voigt(eA))


# Compatible planes of the orthorhombic and of the tetragonal 90 degree pair
ortho = sorted(compatible_planes(eA - eB), key=lambda n: abs(charge(n)))
TA, TB = P0 * unit([1, 0, 0]), P0 * unit([0, 1, 0])
tetra = sorted(compatible_planes(strain(TA) - strain(TB)),
               key=lambda n: abs((TA - TB) @ n))
assert np.allclose(ortho[0], [1, 0, 0]) and np.allclose(ortho[1], [0, 1, 0])
assert np.allclose(tetra[0], unit([1, 1, 0]))
assert abs(charge(ortho[0])) < 1e-12 and abs((TA - TB) @ tetra[0]) < 1e-12
assert np.isclose(abs(charge(ortho[1])), np.sqrt(2) * P0)
for pair, n in (((PA, PB), ortho[0]), ((TA, TB), tetra[0])):
    assert np.allclose(unit(pair[0] + pair[1]), n)

# Laminate energy: direct minimization against the projected formula
W_max = 0.5 * C44 * delta**2
rng = np.random.default_rng(4)
for _ in range(30):
    n = unit(rng.normal(size=3))
    assert abs(W_direct(n)[0] - W_formula(n)) < 1e-8 * W_max
# Neutral planes: sin^2 law for energy, sin law for shear stress
for theta in np.radians([0, 10, 30, 45, 70, 90]):
    n = np.array([np.cos(theta), 0, np.sin(theta)])
    W, s = W_direct(n)
    shear = np.hypot(s[3], s[5])
    assert abs(charge(n)) < 1e-12
    assert abs(W - W_max * np.sin(theta)**2) < 1e-8 * W_max
    assert abs(shear - C44 * delta * np.sin(theta)) < 1e-6 * C44 * delta
    assert max(abs(s[[0, 1, 2, 4]])) < 1e-6 * C44 * delta
# (100) costs nothing even if the two domains have different, low-symmetry C
for _ in range(10):
    R1, R2 = rng.normal(size=(2, 6, 6))
    CA, CB = C + 1e10 * R1 @ R1.T, C + 1e10 * R2 @ R2.T
    assert W_direct(np.array([1., 0, 0]), CA, CB)[0] < 1e-10 * W_max
    assert W_direct(unit([1, 0, 1]), CA, CB)[0] > 0.1 * W_max
# Uniqueness: over the sphere W vanishes only towards (100) and (010)
k = np.arange(4000) + 0.5
z, az = 1 - 2 * k / 4000, np.pi * (1 + 5**0.5) * k
sphere = np.c_[np.sqrt(1 - z**2) * np.cos(az), np.sqrt(1 - z**2) * np.sin(az), z]
floor = min(W_formula(n) / (W_max * min(1 - n[0]**2, 1 - n[1]**2))
            for n in sphere)
assert floor > 0.5


# Finite strain: build both cells, rotate B so that its (100) face meets A's
def angle(u, v):
    return np.arctan2(np.linalg.norm(np.cross(u, v)), u @ v)


def finite_wall(d):
    U = []
    for s in (1, -1):
        G = np.diag([edge_a**2, edge_a**2, edge_c**2]) / edge_0**2
        G[0, 1] = G[1, 0] = s * (edge_a / edge_0)**2 * np.sin(d)
        U.append(np.real(sqrtm(G)))
    frames = []
    for u in U:
        f2, f3 = unit(u[:, 1]), unit(u[:, 2])
        frames.append(np.c_[f2, f3, np.cross(f2, f3)])
    R = frames[0] @ frames[1].T
    FB = R @ U[1]
    mismatch = abs((FB - U[0])[:, 1:]).max()
    pA, pB = unit(U[0] @ [1, 1, 0]), unit(FB @ [1, -1, 0])
    N = unit(np.linalg.inv(U[0]).T @ [1, 0, 0])
    turn = np.arctan2(abs(R[1, 0] - R[0, 1]) / 2, (np.trace(R) - 1) / 2)
    kink = angle(U[0][:, 0], FB[:, 0])
    in_plane = [angle(u @ [0, 1, 0], u @ [1, 0, -1]) for u in U]
    return (mismatch, (pA - pB) @ N, turn, kink, angle(pA, pB),
            abs(in_plane[0] - in_plane[1]))


for d in np.radians([0.05, 0.25, 1.0, 3.0]):
    mis, dp, turn, kink, ang, _ = finite_wall(d)
    assert mis < 1e-12 and abs(dp) < 1e-12
    assert abs(turn - d) < 1e-9 and abs(kink - 2 * d) < 1e-9
    assert abs(ang - np.pi / 2 - d) < 1e-9
mis, dp, turn, kink, ang, misfit101 = finite_wall(delta)
# linear value sqrt(2)*delta; the 2 % covers the difference of edges a and c
assert abs(misfit101 / (np.sqrt(2) * delta) - 1) < 0.02


# Field of tilted walls: Poisson equation for a periodic stack, smooth walls
def stack_field(phi, m=800):
    L = 2 * thickness
    h = L / m
    x = (np.arange(m) + 0.5) * h
    s = np.tanh((x - L / 4) / core_width) * np.tanh((3 * L / 4 - x) / core_width)
    Pn = P0 / np.sqrt(2) * (np.cos(phi) + np.sin(phi) * s)
    A = -2 * np.eye(m) + np.eye(m, k=1) + np.eye(m, k=-1)
    A[0, -1] = A[-1, 0] = 1
    b = (Pn - np.roll(Pn, 1)) * h / (epsilon_0 * eps_r)
    A[0], b[0] = 0, 0
    A[0, 0] = 1
    pot = np.linalg.solve(A, b)
    return abs(pot[m // 2 + 1] - pot[m // 2]) / h


def field_formula(phi):
    return np.sqrt(2) * P0 * np.sin(phi) / (2 * epsilon_0 * eps_r)


assert stack_field(0.0) < 1e-6 * field_formula(tilt)
for phi in (tilt, np.radians(20), np.pi / 2):
    assert abs(stack_field(phi) / field_formula(phi) - 1) < 1e-4
E_tilt, E_full = field_formula(tilt), field_formula(np.pi / 2)
W_el_xz = W_formula(np.array([np.cos(tilt), 0, np.sin(tilt)]))
n_xy = np.array([np.cos(tilt), np.sin(tilt), 0])
W_el_xy = W_formula(n_xy)
W_field = 0.5 * epsilon_0 * eps_r * E_tilt**2
assert np.isclose(charge(n_xy), np.sqrt(2) * P0 * np.sin(tilt))

# Core of the (100) wall: P2 = 0, P1 unchanged, tangential strains held by bulk
core = voigt(strain(np.array([P0 / np.sqrt(2), 0, 0])))
held, free = [1, 2, 3], [0, 4, 5]
el = voigt(eA) - core
el[free] = -np.linalg.solve(C[np.ix_(free, free)], C[np.ix_(free, held)] @ el[held])
s_core = C @ el
M, N = C11 - C12**2 / C11, C12 - C12**2 / C11
assert np.isclose(s_core[1], M * el[1] + N * el[2])
assert np.isclose(s_core[2], N * el[1] + M * el[2])
assert max(abs(s_core[free])) < 1e-3
W_core = 0.5 * s_core @ el
clamped = abs(C @ voigt(eA))[5]
induced = epsilon_0 * (eps_r - 1) * E_full

uC = 100.0       # C/m2 to uC/cm2
MVcm = 1e-8      # V/m to MV/cm
print("INPUTS (rough, round)")
print(f"P0 = {P0*uC:.1f} uC/cm2")
print(f"edges a = b = {edge_a*1e9:.3f} nm, c = {edge_c*1e9:.3f} nm")
print(f"delta = {np.degrees(delta):.2f} deg = {delta*1e3:.3f} mrad")
print(f"C11, C12, C44 = {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"relative permittivity = {eps_r:.0f}, gap = {gap_eV:.1f} eV")
print(f"domain thickness = {thickness*1e9:.0f} nm, core = {core_width*1e9:.0f} nm")
print("COMPATIBLE PLANES (neutral one first)")
print("orthorhombic pair:", label(ortho[0]), label(ortho[1]))
print("tetragonal pair:  ", label(tetra[0]), label(tetra[1]))
print("PLANE: bound charge (uC/cm2), elastic energy W (J/cm3)")
for p in ([1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [1, -1, 0],
          [1, 0, 1], [1, 0, -1], [0, 1, 1], [0, 1, -1]):
    n = unit(p)
    print(f"{label(n):9s} {charge(n)*uC+0.0:8.2f} {abs(W_formula(n))/1e6:8.4f}")
print(f"smallest scaled W in orientation scan = {floor:.3f}")
print(f"shear stress, (1 0 1) wall = {C44*delta*np.sin(np.pi/4)/1e6:.0f} MPa")
print("FINITE STRAIN, (1 0 0) WALL")
print(f"rotation of domain B = {np.degrees(turn):.3f} deg")
print(f"kink of [100] rows = {np.degrees(kink):.3f} deg")
print(f"angle between polarizations = {np.degrees(ang):.3f} deg")
print(f"in-plane angle misfit on (1 0 1) = {np.degrees(misfit101):.3f} deg")
print(f"MISORIENTATION BY {np.degrees(tilt):.1f} deg FROM (1 0 0)")
print(f"towards (0 0 1): elastic W = {W_el_xz:.0f} J/m3")
print(f"towards (0 1 0): elastic W = {W_el_xy:.0f} J/m3")
print(f"towards (0 1 0): field energy = {W_field:.0f} J/m3")
print(f"towards (0 1 0): charge = {charge(n_xy)*uC:.3f} uC/cm2")
print(f"towards (0 1 0): field = {E_tilt*MVcm:.4f} MV/cm")
print(f"towards (0 1 0): voltage per domain = {E_tilt*thickness:.3f} V")
print("NEGLECTED EFFECTS")
print(f"core elastic strains 22, 33 = {el[1]*100:.2f}, {el[2]*100:.2f} %")
print(f"core stresses 22, 33 = {s_core[1]/1e9:.2f}, {s_core[2]/1e9:.2f} GPa")
print(f"core elastic energy = {W_core*core_width*1e3:.1f} mJ/m2")
print(f"shear stress if substrate blocks shear = {clamped/1e6:.0f} MPa")
print(f"(0 1 0) wall, linear unscreened field = {E_full*MVcm:.2f} MV/cm")
print(f"(0 1 0) wall, voltage per domain = {E_full*thickness:.1f} V")
print(f"(0 1 0) wall, voltage / gap = {E_full*thickness/gap_eV:.1f}")
print(f"induced P / normal P at (0 1 0) = {induced/(P0/np.sqrt(2)):.3f}")
print(f"screening carriers at (0 1 0) = "
      f"{np.sqrt(2)*P0/elementary_charge/1e4:.2e} cm^-2")
print("tests ok")
```

Printed output:

```
INPUTS (rough, round)
P0 = 40.0 uC/cm2
edges a = b = 0.404 nm, c = 0.397 nm
delta = 0.25 deg = 4.363 mrad
C11, C12, C44 = 220, 90, 75 GPa
relative permittivity = 500, gap = 3.0 eV
domain thickness = 100 nm, core = 1 nm
COMPATIBLE PLANES (neutral one first)
orthorhombic pair: (1 0 0) (0 1 0)
tetragonal pair:   (1 1 0) (1 -1 0)
PLANE: bound charge (uC/cm2), elastic energy W (J/cm3)
(1 0 0)       0.00   0.0000
(0 1 0)      56.57   0.0000
(0 0 1)       0.00   0.7139
(1 1 0)      40.00   0.4811
(1 -1 0)    -40.00   0.4811
(1 0 1)       0.00   0.3570
(1 0 -1)      0.00   0.3570
(0 1 1)      40.00   0.3570
(0 1 -1)     40.00   0.3570
smallest scaled W in orientation scan = 0.861
shear stress, (1 0 1) wall = 231 MPa
FINITE STRAIN, (1 0 0) WALL
rotation of domain B = 0.250 deg
kink of [100] rows = 0.500 deg
angle between polarizations = 90.250 deg
in-plane angle misfit on (1 0 1) = 0.357 deg
MISORIENTATION BY 1.0 deg FROM (1 0 0)
towards (0 0 1): elastic W = 217 J/m3
towards (0 1 0): elastic W = 531 J/m3
towards (0 1 0): field energy = 2752 J/m3
towards (0 1 0): charge = 0.987 uC/cm2
towards (0 1 0): field = 0.0112 MV/cm
towards (0 1 0): voltage per domain = 0.112 V
NEGLECTED EFFECTS
core elastic strains 22, 33 = 1.16, -0.58 %
core stresses 22, 33 = 1.82, -0.44 GPa
core elastic energy = 11.9 mJ/m2
shear stress if substrate blocks shear = 327 MPa
(0 1 0) wall, linear unscreened field = 0.64 MV/cm
(0 1 0) wall, voltage per domain = 6.4 V
(0 1 0) wall, voltage / gap = 2.1
induced P / normal P at (0 1 0) = 0.998
screening carriers at (0 1 0) = 3.53e+14 cm^-2
tests ok
```
